# Speed of a wafer bonding front limited by viscous air expulsion, part 1

(Sections cited here and not found follow in the second part.)

## Definitions and conventions

A thin elastic wafer lies above a flat rigid support. On the left they are already bonded; on the right a thin layer of air separates them. The boundary between the two regions, the bonding front, is straight and moves to the right at constant speed $U$. The coordinate $x$ is measured from the front, so the air gap $h(x)$ is open for $x>0$ and closed for $x\le 0$. A prime means a derivative with respect to $x$.

The other symbols are as follows.

- $W$ is the adhesion energy gained per unit area when the surfaces meet.
- $B$ is the bending stiffness of the wafer per unit width, with unit N m.
- $\eta$ is the viscosity of air and $\lambda$ the mean free path of its molecules.
- $p(x)$ is the air pressure in the gap minus the ambient pressure $p_0$. A positive $p$ pushes the wafer up.
- $\kappa=h''(0)$ is the curvature of the wafer on the open side of the front.

SI units are used, since atomic units do not suit a problem with millimetre lengths. The wafer is unbounded to the right, its weight is neglected, and all slopes are small. The mean free path is first taken as constant; the second half examines this assumption.

If both wafers can bend, with stiffnesses $B_1$ and $B_2$, the same pressure bends each away from the other. Their deflections satisfy $B_1w_1''''=p$ and $B_2w_2''''=p$, and the gap is $h=w_1+w_2$. Hence $h''''=p(1/B_1+1/B_2)$, and the equations below hold with $1/B=1/B_1+1/B_2$.

## What the dimensions demand

It is tempting to balance adhesion against viscosity and write $U\propto W^{5/4}/(\eta B^{1/4})$. The units are N/m for $W$, N s/m² for $\eta$ and N m for $B$. The newtons cancel, because $5/4-1-1/4=0$. The powers of the metre add up to $-5/4+2-1/4=1/2$. The combination therefore has the unit m$^{1/2}$/s, which is not a speed. The square root of a length is missing.

That length is physical. It enters because the continuum description of the air layer fails in a narrow gap, and its scale is set by the mean free path $\lambda$. The failure is gradual: in the flow law derived below, slip along the walls already doubles the flow at a gap of $6\lambda$. For a gas with constant mean free path the result is

$$U=C\,\frac{W^{5/4}\lambda^{1/2}}{\eta B^{1/4}},$$

with $C$ a pure number. The proportionality to $W^{5/4}/(\eta B^{1/4})$ thus holds when $\lambda$ is held fixed.

## Air flow between slipping walls

The gap is much thinner than it is long, so the pressure is uniform across it and the air moves along $x$. Let $z$ run from $0$ at the support to $h$ at the wafer, and let $v(z)$ be the air velocity in the laboratory frame. Without inertia, viscous stress balances the pressure gradient:

$$\eta\frac{d^2v}{dz^2}=p',\qquad v=\frac{p'}{2\eta}z^2+c_1z+c_0 .$$

The walls do not move along $x$. When the gap is not very large compared with $\lambda$, the gas slips along them. For molecules that leave the walls with fully randomized directions, Maxwell's approximate first-order conditions, with a slip length equal to $\lambda$, are

$$v(0)=\lambda\frac{dv}{dz}(0),\qquad v(h)=-\lambda\frac{dv}{dz}(h).$$

The first condition gives $c_0=\lambda c_1$. The second gives

$$\frac{p'}{2\eta}h^2+c_1h+\lambda c_1=-\lambda\left(\frac{p'}{\eta}h+c_1\right).$$

Collecting the terms in $c_1$ on the left,

$$c_1(h+2\lambda)=-\frac{p'}{2\eta}h(h+2\lambda),\qquad c_1=-\frac{p'h}{2\eta}.$$

The volume flow per unit width is the integral of $v$ over the gap:

$$q=\frac{p'h^3}{6\eta}-\frac{p'h^3}{4\eta}-\frac{\lambda p'h^2}{2\eta}
=-\frac{h^2(h+6\lambda)}{12\eta}\,p'.$$

For $h\gg6\lambda$ this is the usual law with $h^3$. For $h\ll6\lambda$ slip dominates and the flow varies as $h^2$, so a narrow gap conducts air better than the continuum law says.

## Mass balance in the moving frame

In the laboratory frame the mass of air per unit area is $\rho h$, with $\rho$ the density, and its flow is $\rho q$. Conservation of mass reads $\partial_t(\rho h)+\partial_x(\rho q)=0$. For a pattern that travels at speed $U$, the time derivative is $-U$ times the derivative with respect to $x$. Therefore

$$-U(\rho h)'+(\rho q)'=0,\qquad \rho q=U\rho h+\text{constant}.$$

The constant is the mass flow left behind in the bonded region, up to sign. If no air is left there, the constant is zero and $\rho$ cancels, so $q=Uh$. With the flow law,

$$p'=-\frac{12\eta U}{h(h+6\lambda)} .$$

The pressure is highest near the front and falls ahead of it. The gas has not been assumed incompressible. In this model compression can enter through a change of $\lambda$ with pressure, but not through the density itself.

## Bending and the condition at the front

Plate theory gives $Bh''''=p$ when inertia and weight are neglected. Contact without a kink gives $h(0)=0$ and $h'(0)=0$. One more condition connects the front to the adhesion energy.

Let the contact advance by a small distance $\delta$, and let the gap change from $h$ to $h+\epsilon$ for $x>\delta$. The wafer must be flat on the support at the new front. Since $h(\delta)\approx\kappa\delta^2/2$ and $h'(\delta)\approx\kappa\delta$, this requires

$$\epsilon(\delta)\approx-\tfrac12\kappa\delta^2,\qquad \epsilon'(\delta)\approx-\kappa\delta .$$

The energy of the wafer under the pressure load changes in two ways. The strip of width $\delta$ becomes flat and loses the bending energy $\frac12B\kappa^2\delta$. The remaining part changes, to first order, by

$$\int_\delta^\infty(Bh''\epsilon''-p\epsilon)\,dx
=\Big[Bh''\epsilon'-Bh'''\epsilon\Big]_\delta^\infty .$$

Here two integrations by parts were made, and the remaining integral vanished because $Bh''''=p$. With $\epsilon=0$ far away, the first boundary term at $\delta$ gives $-B\kappa(-\kappa\delta)=B\kappa^2\delta$. The second is smaller than first order in $\delta$, since $h'''$ will turn out to diverge as slowly as a logarithm. The total cost is $B\kappa^2\delta-\frac12B\kappa^2\delta=\frac12B\kappa^2\delta$. The adhesion energy $W\delta$ pays for it, if no other loss occurs at the front itself:

$$W=\tfrac12B\kappa^2,\qquad \kappa=\sqrt{\frac{2W}{B}} .$$

A strip with known energy confirms the factor. Let it be in contact up to $x=0$ and held at height $d$ at $x=A$, with no air pressure. Its shape is $h=dx^2(3A-x)/(2A^3)$, so $h''=3d(A-x)/A^3$ and its bending energy is

$$E=\frac B2\frac{9d^2}{A^6}\frac{A^3}{3}=\frac{3Bd^2}{2A^3}.$$

An advance of the contact shortens $A$. The cost per unit advance is $-dE/dA=9Bd^2/(2A^4)$. Since $\kappa=3d/A^2$, this equals $\frac12B\kappa^2$.

## Why continuum air gives no steady front

Set $\lambda=0$ and suppose that the tip has a finite curvature, so that $h\approx\kappa x^2/2$. Then

$$p'\approx-\frac{48\eta U}{\kappa^2x^4},\qquad p\approx\frac{16\eta U}{\kappa^2x^3}.$$

Two integrations of $Bh''''=p$ give

$$Bh'''\approx-\frac{8\eta U}{\kappa^2x^2},\qquad Bh''\approx\frac{8\eta U}{\kappa^2x}.$$

The curvature diverges at the front, which contradicts the assumption that it is finite there. The air cannot escape fast enough through a gap that closes as $x^2$. Within this model no steady front with $U>0$ and finite tip curvature exists.

With slip the narrow gap obeys $h(h+6\lambda)\approx3\lambda\kappa x^2$. The leading behaviour becomes

$$p'\approx-\frac{4\eta U}{\lambda\kappa x^2},\qquad p\approx\frac{4\eta U}{\lambda\kappa x},\qquad
Bh'''\approx\frac{4\eta U}{\lambda\kappa}\ln x .$$

The logarithm can be integrated down to $x=0$, so $h''$ stays finite and the condition $W=\frac12B\kappa^2$ can be imposed. The pressure still diverges at the front, though weakly enough for the bending problem. This divergence will matter when the mean free path is allowed to depend on pressure.

## The far field

Far ahead the gap is wide, slip is unimportant, and the two equations combine into

$$h^{(5)}=-\frac{A_\infty}{h^2},\qquad A_\infty=\frac{12\eta U}{B}.$$

Try $h=cx^n$. Equal powers on both sides require $n-5=-2n$, so $n=5/3$. The fifth derivative brings the factor

$$\frac53\cdot\frac23\cdot\left(-\frac13\right)\left(-\frac43\right)\left(-\frac73\right)=-\frac{280}{243}.$$

Thus $c^3=243A_\infty/280$. The curvature falls as $x^{-1/3}$, the shear force as $x^{-4/3}$ and the pressure as $x^{-7/3}$. All three vanish far away, as they should for a wafer that carries no load there.

To see how many conditions this imposes, add a small disturbance $x^m$ to the gap. Linearizing the right side gives $2A_\infty x^m/h^3$, and therefore

$$m(m-1)(m-2)(m-3)(m-4)=\frac{560}{243}.$$

One root is $m=2/3$, which shifts the profile along $x$. The others are about $0.13$, $4.08$ and a complex pair with real part about $2.56$. The last three disturbances grow faster than $x^{5/3}$, and their curvature does not vanish. They must be absent, which makes three conditions.

The values of $h$, $h'$ and $h''$ at the front make three more. A fifth-order equation has five constants, so six conditions fix these constants and also $U$. Such a count shows that an isolated value of $U$ is to be expected, though it does not prove that a solution exists or that there is one alone. The numerical solution in the second half supplies an example.

## Scaling gives the exponents

Slip becomes important at $h\sim6\lambda$. A gap with curvature $\kappa$ reaches this height over a distance of order

$$L=\sqrt{\frac{6\lambda}{\kappa}} .$$

Write $h=6\lambda H$ and $x=LX$. Then $h^{(5)}=6\lambda H^{(5)}/L^5$, where the derivatives of $H$ are with respect to $X$. The equation $Bh^{(5)}=p'$ becomes

$$H^{(5)}=-\frac{\Gamma}{H(H+1)},\qquad
\Gamma=\frac{12\eta UL^5}{B(6\lambda)^3}
=\frac{12\eta U}{B\kappa^{5/2}(6\lambda)^{1/2}} .$$

The last form follows from $L^5=(6\lambda)^{5/2}\kappa^{-5/2}$. The conditions at the front are $H(0)=H'(0)=0$ and $H''(0)=\kappa L^2/(6\lambda)=1$. Far away the curvature, shear force and pressure vanish. No material parameter remains, so $\Gamma$ is a pure number. Solving for the speed and inserting $\kappa^{5/2}=(2W/B)^{5/4}$,

$$U=\frac{\Gamma B\kappa^{5/2}(6\lambda)^{1/2}}{12\eta}
=\frac{2^{5/4}\sqrt6\,\Gamma}{12}\,\frac{W^{5/4}\lambda^{1/2}}{\eta B^{1/4}} .$$

The power of $B$ is $1-5/4=-1/4$. A stiffer wafer bends less sharply at the front, so the narrow region is longer and the air escapes less easily. At fixed $W$ the pressure scale $B\kappa^2/(6\lambda)=W/(3\lambda)$ does not depend on $B$, while $L\propto B^{1/4}$. The same pressure then acts over a longer distance, and the speed falls as $1/L$.

# Second half: the prefactor, an InP wafer and the limits

## Symbols and results carried over

The gap is $h(x)$ ahead of a front at $x=0$, and $p$ is the excess air pressure. The adhesion energy is $W$, the bending stiffness $B$, the viscosity $\eta$ and the mean free path $\lambda$. The first half gave

$$Bh''''=p,\qquad p'=-\frac{12\eta U}{h(h+6\lambda)},\qquad W=\tfrac12B\kappa^2,$$

with $h(0)=h'(0)=0$ and $h''(0)=\kappa$. Far ahead $h\propto x^{5/3}$. The front length is $L=(6\lambda/\kappa)^{1/2}$, and the speed is

$$U=C\frac{W^{5/4}\lambda^{1/2}}{\eta B^{1/4}},\qquad C=\frac{2^{5/4}\sqrt6}{12}\,\Gamma .$$

The pure number $\Gamma$ remains to be found.

## An integral equation for the speed

The pressure vanishes far away, so integrating its gradient inward gives

$$p(x)=12\eta U\int_x^\infty\frac{dx_1}{h(h+6\lambda)} .$$

The shear force and the bending moment vanish there too. Two further integrations give

$$h''(x)=\frac1B\int_x^\infty(x_1-x)\,p(x_1)\,dx_1 .$$

At the front this is $\kappa=B^{-1}\int_0^\infty xp\,dx$. Integrate by parts. The boundary term $x^2p/2$ vanishes at the front, where $p\sim1/x$, and far away, where $p\sim x^{-7/3}$. Hence

$$\kappa=\frac{12\eta U}{B}\int_0^\infty\frac{x^2}{2h(h+6\lambda)}\,dx .$$

For a trial gap this equation fixes $U$. The pressure then gives a new curvature, and two integrations from the front give a new gap. Repeating the cycle with the full new gap would not settle. In the far field, at fixed $U$, a gap too large by a small fraction $f$ gives a pressure, and hence a new gap, too small by $2f$. If a fraction $\theta$ of the change in $\ln h$ is accepted, this error is multiplied by $1-3\theta$. This estimate explains the need for damping but is not the exact stability limit, because $U$ is reset in every cycle. With $\theta=0.2$ it converged from the starting gap used. It gave

$$\Gamma=0.1597,\qquad C=0.0775 .$$

## Adhesion energy equals viscous loss

A second relation holds for the same solution. Multiply $Bh''''=p$ by $h'$ and integrate from the front to infinity. The left side is

$$B\int_0^\infty h''''h'\,dx=B\left[h'''h'-\tfrac12h''^2\right]_0^\infty=\tfrac12B\kappa^2=W .$$

At the front $h'''h'$ behaves as $x\ln x$ and vanishes. Far away it falls as $x^{-2/3}$, and $h''$ also vanishes. On the right side,

$$\int_0^\infty ph'\,dx=\big[ph\big]_0^\infty-\int_0^\infty p'h\,dx
=12\eta U\int_0^\infty\frac{dx}{h+6\lambda},$$

because $ph$ vanishes at both ends. Therefore

$$W=12\eta U\int_0^\infty\frac{dx}{h+6\lambda} .$$

The viscous loss per unit time and width is $\int q(-p')\,dx=U\int h(-p')\,dx$, which is $U$ times the right side. The adhesion energy released per unit time is $WU$. The two are equal, so the balance of adhesion against air expulsion holds for the whole front. The loss includes friction at the slipping walls.

For a constant mean free path, this part has derived the speed law, found its prefactor $C=0.0775$ numerically, and shown that the adhesion energy released equals the viscous loss. It remains to test the solution, apply it to an InP wafer in room air, and examine the limits of the model, including the compression of the air.

The values of $\Gamma$ and $C$ were computed with a short program.
